**Random grains, epitaxial fronts and the shadow correction**

A flat epitaxial front has speed v, and random grains have speed u = ev with 0 < e < 1. With nucleation rate I, incubation time τ and front arrival time T, the chance that no grain arrives first is exp(−N), where N = πIu³(T−τ)⁴/3; this is an upper bound on the epitaxial probability. If shadows never heal, the probability is exp[−N(1+e)²/(4e)]. The program asserts that, at e = 0.2, the factors for direct arrival, unhealed shadows and widening shadows agree with direct space-time counts within 1%, and that 6000 random trials agree with both probabilities within four standard errors. It also asserts that the tip height and volume of a computed single grain match the logarithmic-spiral prediction within 3%, and that a two-dimensional map with many grains has the expected ordering. For the silicon example at 6 µm, the output gives an upper bound of 0.873 and an unhealed-shadow probability of 0.783. With isotropic healing the first-order loss is only about 1% larger than the direct loss, whereas a rough estimate with immobile facets lowers the survival probability to 0.047.

## Verification by program

```python
"""
Result under test: a flat epitaxial front (speed v) competes with random grains
(speed u = e*v, e < 1, nucleation rate I per volume and time after incubation tau).
For a point the front would reach at time T, the chance that no grain arrives first
is exp(-N), N = pi*I*u^3*(T-tau)^4/3. This is only an upper bound on the epitaxial
probability. If shadows never heal the probability is exp(-N*(1+e)^2/(4e)).
A shadow factor K is the mean number of harmful nuclei divided by N.
Angles theta are measured at the nucleus from the growth direction.
"""
import heapq
from math import gcd
import numpy as np
from scipy import constants
from scipy.integrate import quad

FACET_TILT = np.arctan(1 / np.sqrt(2))  # angle of {111} planes from the [001] axis


def column_factor(e):
    return (1 + e)**2 / (4 * e)


def inverse_radius(theta, e, mode, tilt=0.0):
    """Inverse size of the lost region for a nucleus born at unit distance ahead."""
    a = e / (1 - e**2)
    if mode == "spiral":
        edge = np.arccos(e)
        if theta < edge:
            return np.exp(-e * (edge - theta) / np.sqrt(1 - e**2)) / a
    if mode == "shadow":
        root = np.sqrt(1 - (e * np.cos(tilt))**2)
        if theta < tangent_angle(e, tilt):
            support = a * (root - e * np.sin(tilt))
            return max(0.0, np.sin(theta - tilt)) / support
    return (1 - e * np.cos(theta)) / e


def tangent_angle(e, tilt):
    """Where a line tilted outward from the vertical touches the ellipsoid."""
    root = np.sqrt(1 - (e * np.cos(tilt))**2)
    return np.arctan2((1 - e**2) * np.cos(tilt) / root, e - np.sin(tilt) / root)


def shadow_factor(e, mode, tilt=0.0, theta_max=np.pi):
    def integrand(theta):
        q = np.cos(theta) + inverse_radius(theta, e, mode, tilt)
        return 0.5 * np.sin(theta) / (e * q)**3
    cuts = [0.0, tilt, tangent_angle(e, tilt), theta_max]
    cuts = sorted(set(c for c in cuts if c <= theta_max))
    return sum(quad(integrand, lo, hi)[0] for lo, hi in zip(cuts[:-1], cuts[1:]))


def counted_factor(e, tilt, start, surface=False):
    """Space-time volume of harmful nuclei from arrival times; v = 1, point at z = 1.
    tilt None: only grains that reach the point itself are counted."""
    length = 1 - start
    if tilt is None:
        r_max, steps, angle = e * length, np.array([0.0]), 0.0
    else:
        angle = tilt
        r_max = length * (np.tan(angle) + e / ((1 - e**2) * np.cos(angle)))
        steps = np.linspace(0, 1 / np.cos(angle), 501)
    z_top = 1.0 if surface else 1 + e * length
    n_r, n_z = 240, 300
    dr, dz = r_max / n_r, (z_top - start) / n_z
    heights = start + (np.arange(n_z) + 0.5) * dz
    target_z = 1 - steps * np.cos(angle)
    target_r = steps * np.sin(angle)
    total = 0.0
    for r in (np.arange(n_r) + 0.5) * dr:
        distance = np.hypot(r - target_r, heights[:, None] - target_z)
        latest_birth = np.max(target_z - distance / e, axis=1)
        if tilt is not None:
            inside = r < (1 - heights) * np.tan(angle)
            latest_birth = np.where(inside, heights, latest_birth)
        total += 2 * np.pi * r * np.sum(np.maximum(0, latest_birth - start)) * dr * dz
    return total / (np.pi * e**3 * length**4 / 3)


def nucleation_trials(e, mean_hits, trials, rng):
    """Real nuclei only: none inside older grains, none behind the flat front."""
    rate = 3 * mean_hits / (np.pi * e**3)
    half, top = 0.35, 1.3
    levels = np.linspace(0, 1, 201)
    not_reached = column_free = 0
    for _ in range(trials):
        n = rng.poisson(rate * (2 * half)**2 * top)
        pos = rng.uniform([-half, -half, 0], [half, half, top], size=(n, 3))
        birth = np.sort(rng.uniform(0, 1, n))
        gap = np.linalg.norm(pos[:, None, :] - pos[None, :, :], axis=2)
        covered = gap < e * (birth[None, :] - birth[:, None])
        real = np.zeros(n, dtype=bool)
        for j in range(n):
            real[j] = pos[j, 2] > birth[j] and not np.any(covered[:j, j] & real[:j])
        pos, birth = pos[real], birth[real]
        lateral = np.hypot(pos[:, 0], pos[:, 1])[:, None]
        reach = e * (levels - birth[:, None])
        hit = np.hypot(lateral, levels - pos[:, 2:3]) < reach
        not_reached += not hit[:, -1].any()
        column_free += not hit.any()
    return not_reached / trials, column_free / trials


def grow_front(grain_time, reach):
    """Shortest-time epitaxial growth at unit speed; True where epitaxy wins."""
    rows, cols = grain_time.shape
    limit = grain_time.ravel().tolist()
    arrival = [float("inf")] * (rows * cols)
    moves = [(i, j, float(np.hypot(i, j)))
             for i in range(-reach, reach + 1) for j in range(-reach, reach + 1)
             if gcd(abs(i), abs(j)) == 1]
    heap = []
    for k in range(cols):
        if limit[k] > 0:
            arrival[k] = 0.0
            heap.append((0.0, k))
    heapq.heapify(heap)
    while heap:
        now, k = heapq.heappop(heap)
        if now > arrival[k]:
            continue
        i, j = divmod(k, cols)
        for di, dj, length in moves:
            row = i + di
            if 0 <= row < rows:
                m = row * cols + (j + dj) % cols
                later = now + length
                if later < arrival[m] and later < limit[m]:
                    arrival[m] = later
                    heapq.heappush(heap, (later, m))
    return np.isfinite(np.array(arrival)).reshape(rows, cols)


# Shadow factors: angular integral, closed form and direct space-time count
for e in (0.1, 0.3, 0.6, 0.9):
    assert abs(shadow_factor(e, "shadow") / column_factor(e) - 1) < 1e-6
    assert 1 < shadow_factor(e, "spiral") < column_factor(e)
e_test, start_test = 0.2, 0.3
count_direct = counted_factor(e_test, None, start_test)
count_column = counted_factor(e_test, 0.0, start_test)
count_surface_direct = counted_factor(e_test, None, start_test, True)
count_surface_column = counted_factor(e_test, 0.0, start_test, True)
count_facet = counted_factor(e_test, FACET_TILT, start_test)
facet_factor = shadow_factor(e_test, "shadow", FACET_TILT)
surface_factor = (1 + e_test**2) / (4 * e_test)
# one percent covers the finite quadrature grid
assert abs(count_direct - 1) < 0.01
assert abs(count_column / column_factor(e_test) - 1) < 0.01
assert abs(count_surface_direct / 0.5 - 1) < 0.01
assert abs(count_surface_column / surface_factor - 1) < 0.01
assert abs(count_facet / facet_factor - 1) < 0.01
print("Counted shadow factors at u/v = 0.2 (count, formula)")
print(f" direct reach: {count_direct:.4f}, {1:.4f}")
print(f" blocked column: {count_column:.4f}, {column_factor(e_test):.4f}")
print(f" surface, direct: {count_surface_direct:.4f}, {0.5:.4f}")
print(f" surface, column: {count_surface_column:.4f}, {surface_factor:.4f}")
print(f" widening shadow: {count_facet:.3f}, {facet_factor:.3f}")

# Poisson trials with true exclusion of nuclei
rng = np.random.default_rng(7)
e_mc, n_mc, trials = 0.3, 0.7, 6000
mc_direct, mc_column = nucleation_trials(e_mc, n_mc, trials, rng)
p_direct, p_column = np.exp(-n_mc), np.exp(-n_mc * column_factor(e_mc))
for measured, predicted in ((mc_direct, p_direct), (mc_column, p_column)):
    sigma = np.sqrt(predicted * (1 - predicted) / trials)
    assert abs(measured - predicted) < 4 * sigma
print(f"Random trials: u/v = {e_mc}, N = {n_mc}, trials = {trials}")
print(f" no grain first: {mc_direct:.4f}, formula {p_direct:.4f}")
print(f" column free: {mc_column:.4f}, formula {p_column:.4f}")

# One grain: meridian section of the healing shadow
e_one, ahead, center = 0.5, 90, 75
row, col = np.indices((230, 150))
grain_arrival = np.hypot(row - ahead, col - center) / e_one
lost = ~grow_front(grain_arrival, 5)
top_map = (np.max(np.where(lost[:, center])[0]) - ahead + 0.5) / ahead
volume_map = np.sum(np.pi * np.abs(col - center) * lost) / ahead**3
top_spiral = 1 / inverse_radius(0.0, e_one, "spiral")
top_direct = 1 / inverse_radius(0.0, e_one, "direct")


def grain_volume(mode):
    edge = np.arccos(e_one)
    def shell(t):
        return 2 * np.pi / 3 * np.sin(t) / inverse_radius(t, e_one, mode)**3
    return quad(shell, 0, edge)[0] + quad(shell, edge, np.pi)[0]


# three percent covers the one-cell uncertainty of the grain boundary
assert abs(top_map / top_spiral - 1) < 0.03
assert abs(volume_map / grain_volume("spiral") - 1) < 0.03
print("One grain, u/v = 0.5, lengths in birth distance d")
print(f" top: map {top_map:.3f}, spiral {top_spiral:.3f}, direct {top_direct:.3f}")
print(f" volume/d^3: map {volume_map:.4f}, spiral {grain_volume('spiral'):.4f}")
print(f" volume/d^3 of direct capture: {grain_volume('direct'):.4f}")

# Many grains in two dimensions, with healing shadows
e_many, depth, width = 0.3, 200, 800
rate_2d = 3 * 0.8 / (np.pi * e_many**2 * depth**3)
z_limit = depth * (1 + e_many)
number = rng.poisson(rate_2d * width * z_limit * depth)
row, col = np.indices((depth + 1, width))
first_grain = np.full(row.shape, np.inf)
for _ in range(number):
    x, z, born = rng.uniform(0, width), rng.uniform(0, z_limit), rng.uniform(0, depth)
    dx = np.abs(col - x)
    dx = np.minimum(dx, width - dx)
    first_grain = np.minimum(first_grain, born + np.hypot(dx, row - z) / e_many)
epitaxial = grow_front(first_grain, 2)
unreached = first_grain > row
free_column = np.logical_and.accumulate(unreached, axis=0)
assert np.all(epitaxial <= unreached) and np.all(free_column <= epitaxial)
upper_part = slice(depth - 50, depth + 1)
fractions = [m[upper_part].mean() for m in (free_column, epitaxial, unreached)]
assert fractions[0] < fractions[1] < fractions[2]
print(f"Many grains in 2D, u/v = {e_many}, nuclei drawn = {number}")
print(f" upper part, free column: {fractions[0]:.4f}")
print(f" upper part, epitaxial: {fractions[1]:.4f}")
print(f" upper part, no grain first: {fractions[2]:.4f}")

print("u/v, K healing shadow, K unhealed shadow")
for e in (0.1, 0.2, 0.5, 0.8):
    print(f" {e:.1f}, {shadow_factor(e, 'spiral'):.4f}, {column_factor(e):.4f}")

# Thick amorphous silicon near 600 C: rough inputs in nm and s
v, u, rate, tau = 1.0, 0.2, 2e-13, 3000.0
height, layer, temperature = 6000.0, 7000.0, 873.15
e = u / v


def mean_hits(z, incubation=tau):
    return np.pi * rate * u**3 * (z / v - incubation)**4 / 3


N = mean_hits(height)
grain_reach = u * (height / v - tau)
assert height + grain_reach < layer
K_heal = shadow_factor(e, "spiral")
K_facet = shadow_factor(e, "shadow", FACET_TILT)
N_surface = 0.5 * mean_hits(layer)
column_hits_surface = (1 + e**2) / (4 * e) * mean_hits(layer)
print(f"Silicon: v = {v:.1f} nm/s, u = {u:.1f} nm/s, tau = {tau:.0f} s")
print(f" I = {rate * 1e21:.1e} /(cm^3 s), T = {temperature - 273.15:.0f} C")
print(f" layer = {layer/1000:.1f} um, point height = {height/1000:.1f} um")
print(f" front arrival = {height/v:.0f} s, grain reach = {grain_reach:.0f} nm")
print(f" N = {N:.4f}")
print(f" upper bound exp(-N) = {np.exp(-N):.4f}")
print(f" unhealed-shadow probability = {np.exp(-column_factor(e)*N):.4f}")
print(f" first-order loss, healing shadow = {K_heal*N:.4f}")
print(f" first-order loss, direct reach only = {N:.4f}")
print(f" free surface: upper bound = {np.exp(-N_surface):.4f}")
print(f" free surface: unhealed shadow = {np.exp(-column_hits_surface):.4f}")

# Sizes of neglected effects; activation energies are rough
k_ev = constants.k / constants.e
inverse_shift = (1 / temperature - 1 / (temperature + 5)) / k_ev
growth_energy, nucleation_energy = 2.7, 5.0
hot_factor = np.exp((nucleation_energy - growth_energy) * inverse_shift)
nucleus_radius, roughness = 1.0, 20.0
size_change = ((grain_reach + nucleus_radius)**4 - nucleus_radius**4) / grain_reach**4 - 1
rough_change = mean_hits(height + roughness) / N - 1
print("Neglected effects at the 6 um point")
print(f" N for tau = 2500 s: {mean_hits(height, 2500):.4f}")
print(f" N for tau = 3500 s: {mean_hits(height, 3500):.4f}")
print(f" energies: growth {growth_energy} eV, nucleation {nucleation_energy} eV")
print(f" change of N for +5 K: {100*(hot_factor-1):.1f} %")
print(f" change of N, {nucleus_radius:.0f} nm nucleus: {100*size_change:.2f} %")
print(f" change of N, {roughness:.0f} nm roughness: {100*rough_change:.2f} %")
print(f" facet tilt from vertical = {np.degrees(FACET_TILT):.2f} deg")
print(f" immobile-facet K = {K_facet:.2f}")
print(f" immobile-facet probability = {np.exp(-K_facet*N):.4f}")
print("OK")
```

It prints:

```
Counted shadow factors at u/v = 0.2 (count, formula)
 direct reach: 1.0000, 1.0000
 blocked column: 1.7999, 1.8000
 surface, direct: 0.5000, 0.5000
 surface, column: 1.2999, 1.3000
 widening shadow: 22.602, 22.606
Random trials: u/v = 0.3, N = 0.7, trials = 6000
 no grain first: 0.4943, formula 0.4966
 column free: 0.3722, formula 0.3731
One grain, u/v = 0.5, lengths in birth distance d
 top: map 1.217, spiral 1.220, direct 1.000
 volume/d^3: map 0.9876, spiral 0.9904
 volume/d^3 of direct capture: 0.9308
Many grains in 2D, u/v = 0.3, nuclei drawn = 47
 upper part, free column: 0.4629
 upper part, epitaxial: 0.6358
 upper part, no grain first: 0.6380
u/v, K healing shadow, K unhealed shadow
 0.1, 1.0079, 3.0250
 0.2, 1.0114, 1.8000
 0.5, 1.0084, 1.1250
 0.8, 1.0016, 1.0125
Silicon: v = 1.0 nm/s, u = 0.2 nm/s, tau = 3000 s
 I = 2.0e+08 /(cm^3 s), T = 600 C
 layer = 7.0 um, point height = 6.0 um
 front arrival = 6000 s, grain reach = 600 nm
 N = 0.1357
 upper bound exp(-N) = 0.8731
 unhealed-shadow probability = 0.7833
 first-order loss, healing shadow = 0.1373
 first-order loss, direct reach only = 0.1357
 free surface: upper bound = 0.8070
 free surface: unhealed shadow = 0.5726
Neglected effects at the 6 um point
 N for tau = 2500 s: 0.2514
 N for tau = 3500 s: 0.0654
 energies: growth 2.7 eV, nucleation 5.0 eV
 change of N for +5 K: 19.0 %
 change of N, 1 nm nucleus: 0.67 %
 change of N, 20 nm roughness: 2.69 %
 facet tilt from vertical = 35.26 deg
 immobile-facet K = 22.61
 immobile-facet probability = 0.0465
OK
```
